# Orbital and spin magnetism of carriers in a parabolic band: verification in Python

```python
"""Landau and Pauli susceptibility of carriers in a parabolic band.

Result under test (SI, weak field, independent carriers):
    chi_L / chi_P = -(1/3) (2/g)^2 (m/m*)^2
and the carriers are net diamagnetic for m*/m < 2/(sqrt(3)|g|).
Symbols: m free-electron mass, m* band mass, mr = m*/m, g spin factor,
mu chemical potential from the band edge, B field, T temperature,
D = dn/dmu (both spins), chi = mu0 M/B. SI units inside the program.
The direct side differentiates the full sum over Landau levels.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

e, hbar, h, kB = const.e, const.hbar, const.h, const.k
me, mu0, eps0 = const.m_e, const.mu_0, const.epsilon_0
muB = e * hbar / (2 * me)
meV = 1e-3 * e


def momentum_grid(eta):
    """Half-line grid for k / sqrt(2 m* kT / hbar^2); trapezoid weights."""
    step = 0.28 / np.sqrt(max(eta, 0) + 12)
    q = np.arange(0, np.sqrt(max(eta, 0) + 45), step)
    weights = np.full(q.size, step)
    weights[0] *= 0.5
    return q, weights


def spin_density(mu, T, mr):
    """Zero-field carrier density of one spin."""
    q, w = momentum_grid(mu / (kB * T))
    k_unit = np.sqrt(2 * mr * me * kB * T) / hbar
    occupation = expit(mu / (kB * T) - q**2)
    return k_unit**3 * np.sum(w * q**2 * occupation) / (2 * np.pi**2)


def density_response(mu, T, mr):
    """D = dn/dmu for both spins at zero field."""
    q, w = momentum_grid(mu / (kB * T))
    k_unit = np.sqrt(2 * mr * me * kB * T) / hbar
    f = expit(mu / (kB * T) - q**2)
    return k_unit**3 * np.sum(w * q**2 * f * (1 - f)) / (np.pi**2 * kB * T)


def grand_potential(B, mu, T, mr, g):
    """Grand potential per volume from the explicit Landau-level sum."""
    kT = kB * T
    spacing = hbar * e * B / (mr * me)
    q, w = momentum_grid(mu / kT)
    count = int((max(mu, 0) + 45 * kT) / spacing) + 1
    level = (np.arange(count) + 0.5) * spacing / kT
    total = 0.0
    for spin in (1, -1):
        x = (mu - spin * g * muB * B / 2) / kT - level[:, None] - q**2
        total += np.sum(np.logaddexp(0, x) @ w)
    k_unit = np.sqrt(2 * mr * me * kT) / hbar
    return -kT * (e * B / h) * total * k_unit / np.pi


def magnetization(B, mu, T, mr, g, rel=0.1):
    d = rel * B
    return -(grand_potential(B + d, mu, T, mr, g)
             - grand_potential(B - d, mu, T, mr, g)) / (2 * d)


def chi_pauli(D, g):
    return mu0 * (g * muB / 2)**2 * D


def chi_landau(D, mr):
    return -mu0 * muB**2 * D / (3 * mr**2)


# Landau levels from a lattice on a torus: energy, degeneracy, mass
def torus_clusters(L, flux_quanta, tx, ty):
    phi = flux_quanta / L**2
    H = np.zeros((L * L, L * L), complex)
    for x in range(L):
        for y in range(L):
            here = x * L + y
            right = ((x + 1) % L) * L + y
            up = x * L + (y + 1) % L
            px = -2 * np.pi * phi * L * y if x == L - 1 else 0.0
            H[right, here] -= tx * np.exp(1j * px)
            H[up, here] -= ty * np.exp(2j * np.pi * phi * x)
    H = H + H.conj().T
    E = np.linalg.eigvalsh(H) + 2 * tx + 2 * ty
    first, second = E[:flux_quanta], E[flux_quanta:2 * flux_quanta]
    gap = second.mean() - first.mean()
    # one state per flux quantum in each level
    assert np.ptp(first) < 0.01 * gap and np.ptp(second) < 0.01 * gap
    assert E[2 * flux_quanta] - second.mean() > 0.5 * gap
    return np.array([first.mean(), second.mean()]) / flux_quanta


L_side, tx, ty = 24, 1.0, 0.25
# extrapolation removes the lattice error linear in flux
lattice = (2 * torus_clusters(L_side, 4, tx, ty)
           - torus_clusters(L_side, 8, tx, ty))
# hopping t means mass hbar^2/(2 t a^2); cyclotron mass sqrt(m1 m2)
expected = np.array([0.5, 1.5]) * 4 * np.pi * np.sqrt(tx * ty) / L_side**2
assert np.allclose(lattice, expected, rtol=0.01)

# Worked example: n-type GaN, rough typical parameters
n, T, B, mr, g = 1e25, 300.0, 1.0, 0.20, 2.0
kT = kB * T
mu = brentq(lambda u: 2 * spin_density(u, T, mr) / n - 1,
            -10 * kT, 20 * kT, xtol=1e-12 * kT)
EF = hbar**2 * (3 * np.pi**2 * n)**(2 / 3) / (2 * mr * me)
spacing = hbar * e * B / (mr * me)
D = density_response(mu, T, mr)
chiP, chiL = chi_pauli(D, g), chi_landau(D, mr)
ratio = chiL / chiP

M_landau = magnetization(B, mu, T, mr, 0.0)
M_total = magnetization(B, mu, T, mr, g)
shift = g * muB * B / 2
M_pauli = g * muB / 2 * (spin_density(mu + shift, T, mr)
                         - spin_density(mu - shift, T, mr))
assert abs(mu0 * M_landau / B / chiL - 1) < 1e-3
assert abs(mu0 * M_pauli / B / chiP - 1) < 1e-3
assert abs(mu0 * M_total / B / (chiP + chiL) - 1) < 1e-3
direct_ratio = M_landau / M_pauli
assert abs(direct_ratio / (-(1 / mr)**2 / 3) - 1) < 1e-3


# Fixed density: free energy is the maximum over mu of Omega + mu n
def free_energy(field):
    res = minimize_scalar(
        lambda eta: -(grand_potential(field, eta * kT, T, mr, g)
                      + eta * kT * n),
        bounds=(mu / kT - 1, mu / kT + 1), method="bounded",
        options={"xatol": 1e-8})
    return -res.fun


B_test = 5.0
M_fixed_n = -(free_energy(1.1 * B_test)
              - free_energy(0.9 * B_test)) / (0.2 * B_test)
fixed_n_ratio = mu0 * M_fixed_n / B_test / (chiP + chiL)
assert abs(fixed_n_ratio - 1) < 5e-3  # finite-field terms remain

# Threshold mass from the sign change of the full magnetization
thresholds = []
for eta, g_test in ((-4.0, 2.0), (8.0, 2.0), (2.0, 1.0)):
    root = brentq(lambda r: magnetization(B_test, eta * kT, T, r, g_test),
                  0.3, 2.0, xtol=1e-6)
    assert abs(root * np.sqrt(3) * g_test / 2 - 1) < 2e-3
    thresholds.append((eta, g_test, root))

# Clean gas at low temperature: oscillations around the smooth result
T_low = 2.0
spacing_low = hbar * e * B_test / (mr * me)
periods, samples = 6, 96
position = (np.arange(samples) + 0.5) / samples
window = np.sin(np.pi * position)**2
sweep = []
for s in position:
    u = EF + periods * spacing_low * (s - 0.5)
    smooth = chi_landau(density_response(u, T_low, mr), mr) * B_test / mu0
    sweep.append(magnetization(B_test, u, T_low, mr, 0.0, 1e-4) / smooth)
sweep = np.array(sweep)
sweep_mean = np.sum(window * sweep) / np.sum(window)
assert sweep.min() < 0 < sweep.max()
assert abs(sweep_mean - 1) < 0.02

# Neglected effects for the GaN numbers
D_cold, D_classical = 3 * n / (2 * EF), n / kT

# two-band nonparabolicity; s = hbar^2 k^2 / 2m*, energies in eV
gap, EF_eV = 3.4, EF / e


def two_band_energy(s):
    c = np.sqrt(gap * s)
    return np.linalg.eigvalsh([[gap / 2, c], [c, -gap / 2]])[1] - gap / 2


s0, ds = EF_eV * (1 + EF_eV / gap), 1e-4
mass_factor = 2 * ds / (two_band_energy(s0 + ds) - two_band_energy(s0 - ds))
assert abs(mass_factor / (1 + 2 * EF_eV / gap) - 1) < 1e-4

anisotropy = 1.10  # assumed ratio of masses across and along the c axis
g_real = 1.95

# collision broadening with Lorentzian half-width Gamma
mobility = 200e-4
tau = mobility * mr * me / e
Gamma = hbar / (2 * tau)
check = quad(lambda s: 2 * s * s * 0.3 / ((1 - s * s)**2 + 0.09) / np.pi,
             0, np.inf, limit=300)[0]
assert abs(check - np.sqrt(1 + 0.3j).real) < 1e-6
E = np.linspace(-40 * kT, mu + 40 * kT, 40001)
f = expit((mu - E) / kT)
dos = (2 * mr * me / hbar**2)**1.5 / (2 * np.pi**2) * np.sqrt(E + 1j * Gamma).real
D_broad = np.sum(dos * f * (1 - f)) / kT * (E[1] - E[0])

# exchange: self-energy at the Fermi surface is -(e^2/4 pi eps) kF/pi
shape = quad(lambda x: x * np.log((1 + x) / (1 - x)), 0, 1)[0]
assert abs(shape - 1) < 1e-6
eps_r = 9.5
kF = (3 * np.pi**2 * n)**(1 / 3)
K = e**2 / (4 * np.pi * eps0 * eps_r) * kF / (3 * np.pi * n / 2)
enhancement = 1 / (1 - K * D / 2)

# host: Langevin formula, checked on an oscillator (hbar = m = e = 1)
b = 1e-2
curvature = 2 * (np.sqrt(1 + b**2 / 4) - 1) / b**2
assert abs(curvature - 1.5 / 6) < 1e-4  # mean r^2 is 3/2
a_cell, c_cell, radius = 0.319e-9, 0.519e-9, 0.1e-9
formula_density = 2 / (np.sqrt(3) / 2 * a_cell**2 * c_cell)
chi_host = -mu0 * 8 * formula_density * e**2 * radius**2 / (6 * me)

print(f"GaN input: density = {n * 1e-6:.1e} cm^-3")
print(f"GaN input: T = {T:.0f} K, B = {B:.1f} T")
print(f"GaN input: m*/m = {mr:.2f}, g = {g:.1f}")
print(f"thermal energy kT = {kT / meV:.2f} meV")
print(f"Landau spacing at 1 T = {spacing / meV:.4f} meV")
print(f"field where spacing equals kT = {kT / spacing * B:.1f} T")
print(f"zero-temperature Fermi energy = {EF / meV:.2f} meV")
print(f"chemical potential at 300 K = {mu / meV:.2f} meV")
print(f"dn/dmu = {D * 1e-6 * meV:.4e} cm^-3 per meV")
print(f"chi_P (SI, dimensionless) = {chiP:.4e}")
print(f"chi_L (SI, dimensionless) = {chiL:.4e}")
print(f"chi_P + chi_L (SI, dimensionless) = {chiP + chiL:.4e}")
print(f"chi_L/chi_P from formula = {ratio:.4f}")
print(f"chi_L/chi_P from Landau sum and spin counts = {direct_ratio:.4f}")
print(f"net magnetization at 1 T, Landau sum = {M_total:.4f} A/m")
print(f"threshold m*/m for g = 2, formula = {1 / np.sqrt(3):.4f}")
for eta, g_test, root in thresholds:
    print(f"threshold m*/m, Landau sum, mu/kT={eta:.0f}, g={g_test:.0f}: {root:.4f}")
print(f"fixed-density M / linear formula at 5 T = {fixed_n_ratio:.5f}")
print(f"clean gas, {T_low:.0f} K, {B_test:.0f} T: orbital M / smooth M")
print(f"  lowest = {sweep.min():.2f}, highest = {sweep.max():.2f}")
print(f"  windowed average = {sweep_mean:.4f}")
print("Neglected effects for GaN (rough inputs):")
print(f"zero-T dn/dmu / actual = {D_cold / D:.3f}")
print(f"classical dn/dmu / actual = {D_classical / D:.3f}")
print(f"two-band gap = {gap:.1f} eV")
print(f"mass at Fermi energy / edge mass = {mass_factor:.4f}")
print(f"chi_L/chi_P with that mass = {ratio / mass_factor**2:.3f}")
print(f"assumed m_perp/m_par = {anisotropy:.2f}")
print(f"chi_L(B perp c)/chi_L(B par c) = {anisotropy:.2f}")
print(f"g = {g_real:.2f}: chi_P / value at g=2 = {(g_real / 2)**2:.4f}")
print(f"g = {g_real:.2f}: threshold m*/m = {2 / np.sqrt(3) / g_real:.4f}")
print(f"mobility = {mobility * 1e4:.0f} cm^2/Vs")
print(f"cyclotron frequency times scattering time = {mobility * B:.3f}")
print(f"collision half-width = {Gamma / meV:.2f} meV")
print(f"broadened dn/dmu / sharp, same mu = {D_broad / D:.4f}")
print(f"relative permittivity = {eps_r:.1f}")
print(f"exchange enhancement of chi_P, estimate = {enhancement:.3f}")
print(f"enhancement needed to reverse the sign = {-ratio:.3f}")
print(f"host cell a = {a_cell * 1e9:.3f} nm, c = {c_cell * 1e9:.3f} nm")
print(f"host valence rms radius = {radius * 1e9:.2f} nm")
print(f"host chi (SI, dimensionless), estimate = {chi_host:.2e}")
print(f"host chi / net carrier chi = {chi_host / (chiP + chiL):.1f}")
print("success")
```

Output:

```
GaN input: density = 1.0e+19 cm^-3
GaN input: T = 300 K, B = 1.0 T
GaN input: m*/m = 0.20, g = 2.0
thermal energy kT = 25.85 meV
Landau spacing at 1 T = 0.5788 meV
field where spacing equals kT = 44.7 T
zero-temperature Fermi energy = 84.63 meV
chemical potential at 300 K = 77.11 meV
dn/dmu = 1.6038e+17 cm^-3 per meV
chi_P (SI, dimensionless) = 1.0819e-07
chi_L (SI, dimensionless) = -9.0156e-07
chi_P + chi_L (SI, dimensionless) = -7.9337e-07
chi_L/chi_P from formula = -8.3333
chi_L/chi_P from Landau sum and spin counts = -8.3333
net magnetization at 1 T, Landau sum = -0.6313 A/m
threshold m*/m for g = 2, formula = 0.5774
threshold m*/m, Landau sum, mu/kT=-4, g=2: 0.5774
threshold m*/m, Landau sum, mu/kT=8, g=2: 0.5774
threshold m*/m, Landau sum, mu/kT=2, g=1: 1.1547
fixed-density M / linear formula at 5 T = 1.00004
clean gas, 2 K, 5 T: orbital M / smooth M
  lowest = -6.14, highest = 6.46
  windowed average = 0.9997
Neglected effects for GaN (rough inputs):
zero-T dn/dmu / actual = 1.105
classical dn/dmu / actual = 2.412
two-band gap = 3.4 eV
mass at Fermi energy / edge mass = 1.0498
chi_L/chi_P with that mass = -7.562
assumed m_perp/m_par = 1.10
chi_L(B perp c)/chi_L(B par c) = 1.10
g = 1.95: chi_P / value at g=2 = 0.9506
g = 1.95: threshold m*/m = 0.5922
mobility = 200 cm^2/Vs
cyclotron frequency times scattering time = 0.020
collision half-width = 14.47 meV
broadened dn/dmu / sharp, same mu = 1.0187
relative permittivity = 9.5
exchange enhancement of chi_P, estimate = 1.208
enhancement needed to reverse the sign = 8.333
host cell a = 0.319 nm, c = 0.519 nm
host valence rms radius = 0.10 nm
host chi (SI, dimensionless), estimate = -2.06e-05
host chi / net carrier chi = 26.0
success
```
